# Line length saved when a basal-plane dislocation converts in 4H-SiC epilayers

An etch-pit count on a 4H-SiC epilayer gives the number of dislocations per unit area of surface. To turn it into line length per unit volume, one must decide whether a pit left by a basal-plane dislocation (BPD) may carry the same weight as one left by a threading edge dislocation (TED). The same number enters the design of a buffer layer: how close to the substrate must a BPD turn into a TED for the drift layer above to gain the full reduction in line length? Both decisions rest on the length of each kind of line inside the layer.

## The estimate on the back of an envelope

The wafer is cut 4 degrees away from the basal plane. A line confined to that plane therefore climbs toward the surface on a slope of 4 degrees, or about $0.07$ rad. To gain a height $h$ it must run a distance of about $h/0.07$, which is about $14h$. A TED runs nearly straight up and needs about $h$. Conversion at the bottom of the layer thus shortens the line about fourteenfold and saves about $13h$. In a layer of 10 µm the saving is about 130 µm per dislocation.

This assumes that the BPD takes the steepest path in its plane, that both lines are straight, and that conversion occurs at the substrate interface. The derivation below relaxes the first and the third. It keeps the lines straight, apart from the bend where conversion occurs. It then asks whether the energy falls by the same factor as the length.

## Lengths from the geometry

Let $\mathbf n$ be the surface normal and $h$ the layer thickness measured along it. A straight line with unit direction $\mathbf t$ and length $L$ rises by $L\,\mathbf t\cdot\mathbf n$. Setting this rise equal to $h$ gives

$$L=\frac{h}{\mathbf t\cdot\mathbf n}.$$

Take $z$ along $\mathbf n$, and let the $c$ axis lean from it by the off-cut angle $\theta$:

$$\mathbf c=(-\sin\theta,0,\cos\theta),\qquad \mathbf d=(\cos\theta,0,\sin\theta),\qquad \mathbf e=(0,1,0).$$

The vectors $\mathbf d$ and $\mathbf e$ are perpendicular to $\mathbf c$, so they span the basal plane. The surface steps descend along $\mathbf d$, which is also the direction in which the basal plane rises most steeply toward the surface.

A basal line at azimuth $\varphi$ from $\mathbf d$ has $\mathbf t=\cos\varphi\,\mathbf d+\sin\varphi\,\mathbf e$. Since $\mathbf e\cdot\mathbf n=0$ and $\mathbf d\cdot\mathbf n=\sin\theta$,

$$L_B(\varphi)=\frac{h}{\sin\theta\cos\varphi}.$$

This is least at $\varphi=0$. For a TED along $\mathbf c$, $\mathbf c\cdot\mathbf n=\cos\theta$ and $L_T=h/\cos\theta$. With the BPD on its shortest path, the reduction factor $R$ and the saving $\Delta L$ are

$$R=\frac{L_B(0)}{L_T}=\frac{\cos\theta}{\sin\theta}=\cot\theta,\qquad
\Delta L=h\left(\frac1{\sin\theta}-\frac1{\cos\theta}\right).$$

The saved fraction is $1-L_T/L_B(0)=1-\tan\theta$.

Step-flow growth gives the same BPD length by another route. Let the steps have height $s$. One step and its terrace are the legs of a right triangle whose hypotenuse, the mean surface, has length $s/\sin\theta$. If each step advances by $X$ along the basal plane, it adds a cross-section $sX$ over that length. The film thickens by

$$\frac{sX}{s/\sin\theta}=X\sin\theta.$$

A BPD whose end stays at an advancing step therefore grows by $X=h/\sin\theta$ while the film grows by $h$.

## Numbers for a 10 µm layer

For $\theta=4$ degrees, $\sin\theta=0.06976$ and $\cos\theta=0.99756$. Hence

$$L_B=\frac{10}{0.06976}=143.4\ \text{µm},\qquad L_T=\frac{10}{0.99756}=10.02\ \text{µm}.$$

The saving is 133.3 µm ($1.333\times10^6$ Å), or 93% of the original line. The reduction factor is $R=14.3$.

The envelope estimate works because $\cot\theta\approx1/\theta$ at small angles, with $\theta$ in radians. Here $1/\theta=14.32$ and $\cot\theta=14.30$. It also follows that a small relative error in $\theta$ produces nearly the same relative error in $R$, with opposite sign. An off-cut of 3.5 degrees gives 16.35, and one of 4.5 degrees gives 12.71.

As $\theta$ tends to zero, $R$ grows without limit, but not because the TED improves: its length tends to $h$. The BPD becomes parallel to the surface and never emerges, and in a real wafer its length is then set by the wafer edge or by other defects. At 45 degrees the two lengths are equal.

For the pit count, $N$ lines per unit surface area, each of length $L$ in a layer of thickness $h$, give a line length per volume $NL/h$. This is $N/\sin\theta$ for BPDs on their shortest path and $N/\cos\theta$ for TEDs. If every line keeps one character through the whole layer, the pit of a BPD on its shortest path must carry 14.3 times the weight of a TED pit. At azimuth $\varphi$ the weight is larger by $1/\cos\varphi$, and reaches 28.6 at 60 degrees. A TED pit can also mark a line that is basal lower down. Such a pit deserves more weight, as the next section shows.

## Conversion part of the way up

Suppose the line stays basal up to height $fh$ and then follows $\mathbf c$. Its length is

$$L(f)=\frac{fh}{\sin\theta}+\frac{(1-f)h}{\cos\theta}.$$

Dividing by $L_B=h/\sin\theta$ and inverting gives the reduction factor

$$R(f)=\frac{L_B}{L(f)}=\frac{1}{f+(1-f)\tan\theta}.$$

At $f=0$ this is $\cot\theta$. When $f$ is much larger than $\tan\theta$ it approaches $1/f$, and the off-cut hardly matters. Conversion at 5% of the thickness gives 8.6, at 10% it gives 6.1, and at half the thickness 1.9.

The factor has fallen to half its interface value when the denominator equals $2\tan\theta$:

$$f+(1-f)\tan\theta=2\tan\theta
\quad\Longrightarrow\quad
f=\frac{\tan\theta}{1-\tan\theta}.$$

For the 10 µm layer this height is 0.75 µm. The length saved is more forgiving. From the expression for $L(f)$,

$$L_B-L(f)=(1-f)\,\Delta L,$$

so conversion at 0.75 µm still saves about 92% of the 133 µm. The factor is sensitive because a basal piece that climbs only 0.75 µm is already 10.8 µm long, slightly more than the 9.3 µm of TED above it. If the conversion is completed inside a separate buffer layer, the drift layer above contains TED line alone and has the full factor relative to an unconverted BPD.

## Does the energy fall fourteenfold as well?

Energy is length times energy per length, and the second quantity changes on conversion. The Burgers vector $\mathbf b$ is conserved along the line and lies in the basal plane. It is therefore perpendicular to $\mathbf c$, and the threading part is a pure edge dislocation. The BPD taken here has $\mathbf b$ along the off-cut direction $[11\bar20]$. On its shortest path it is parallel to $\mathbf b$, and so a screw.

In linear elasticity, make a dislocation by cutting a half-plane that ends on the line and sliding its faces by $b$. Let the final stress on the cut, in the direction of slip, be $Kb/(2\pi r)$ at distance $r$, where $K$ is an elastic constant to be found. The stress grows in proportion to the slip, which brings a factor of one half into the work per length:

$$W=\frac b2\int_{r_0}^{R_o}\frac{Kb}{2\pi r}\,dr=\frac{Kb^2}{4\pi}\ln\frac{R_o}{r_0}.$$

Here $R_o$ is the outer reach of the field. The inner cutoff $r_0$ absorbs the core energy and other terms that do not grow with $R_o$.

**Screw in the basal plane.** In this paragraph let $x$ run along the line, $y$ across it in the basal plane and $z$ along $\mathbf c$. The displacement $u(y,z)$ is along $x$. The stresses are $\sigma_{xy}=C_{66}\,\partial_yu$ and $\sigma_{xz}=C_{44}\,\partial_zu$, and equilibrium requires

$$C_{66}\,\partial_y^2u+C_{44}\,\partial_z^2u=0.$$

With $\zeta=z\sqrt{C_{66}/C_{44}}$ this becomes Laplace's equation in $y$ and $\zeta$. The solution that jumps by $b$ around the line is $u=b\phi/(2\pi)$, where $\phi$ is the polar angle in the $(y,\zeta)$ plane. On $z=0$, $\partial_\zeta u=b/(2\pi y)$, so

$$\sigma_{xz}=C_{44}\sqrt{\frac{C_{66}}{C_{44}}}\,\frac{b}{2\pi y}
\quad\Longrightarrow\quad K_s=\sqrt{C_{44}C_{66}}.$$

**Edge line along $c$.** Now let $z$ run along $\mathbf c$ and $x$ along $\mathbf b$. A hexagonal crystal is elastically isotropic in its basal plane, with shear modulus $\mu=C_{66}=(C_{11}-C_{12})/2$ and Lamé constant $\lambda=C_{12}$. The effective Poisson ratio is

$$\nu=\frac{\lambda}{2(\lambda+\mu)}=\frac{C_{12}}{C_{11}+C_{12}}.$$

With $r^2=x^2+y^2$ and polar angle $\phi$, consider the displacements

$$u_x=\frac b{2\pi}\left[\phi+\frac{xy}{2(1-\nu)r^2}\right],$$

$$u_y=-\frac b{2\pi}\left[\frac{1-2\nu}{2(1-\nu)}\ln r+\frac{x^2-y^2}{4(1-\nu)r^2}\right].$$

Around the line, $u_x$ jumps by $b$ and $u_y$ returns to its value. The shear strain needs

$$\partial_yu_x=\frac b{2\pi}\left[\frac x{r^2}+\frac{x(x^2-y^2)}{2(1-\nu)r^4}\right],$$

$$\partial_xu_y=-\frac b{2\pi}\left[\frac{(1-2\nu)x}{2(1-\nu)r^2}+\frac{xy^2}{(1-\nu)r^4}\right].$$

In the sum, the $x/r^2$ terms combine with weight $2(1-\nu)-(1-2\nu)=1$:

$$\partial_yu_x+\partial_xu_y=\frac{b}{4\pi(1-\nu)}\,\frac{x(x^2+y^2)+x(x^2-y^2)-2xy^2}{r^4}.$$

The numerator is $2x(x^2-y^2)$. With $D=\mu b/[2\pi(1-\nu)]$, the shear stress is

$$\sigma_{xy}=\frac{D\,x(x^2-y^2)}{r^4}.$$

For the normal stresses,

$$\partial_xu_x=\frac b{2\pi}\left[-\frac y{r^2}+\frac{y(y^2-x^2)}{2(1-\nu)r^4}\right],$$

$$\partial_yu_y=-\frac b{2\pi}\left[\frac{(1-2\nu)y}{2(1-\nu)r^2}-\frac{x^2y}{(1-\nu)r^4}\right].$$

Their sum is $-b(1-2\nu)y/[2\pi(1-\nu)r^2]$. Multiplying it by $\lambda=2\mu\nu/(1-2\nu)$ gives $-2\nu Dy/r^2$. Adding $2\mu\,\partial_xu_x$ or $2\mu\,\partial_yu_y$ yields

$$\sigma_{xx}=-\frac{Dy(3x^2+y^2)}{r^4},\qquad \sigma_{yy}=\frac{Dy(x^2-y^2)}{r^4}.$$

These three stresses are $\partial_y^2\chi$, $\partial_x^2\chi$ and $-\partial_x\partial_y\chi$ for $xx$, $yy$ and $xy$, with $\chi=-Dy\ln r$. Equilibrium then follows because mixed derivatives commute; for example, $\partial_x\sigma_{xx}+\partial_y\sigma_{xy}=\partial_x\partial_y^2\chi-\partial_x\partial_y^2\chi=0$. On the cut $y=0$, $\sigma_{xy}=D/x$, and hence

$$K_T=\frac{\mu}{1-\nu}=\frac{C_{11}-C_{12}}2\,\frac{C_{11}+C_{12}}{C_{11}}=\frac{C_{11}^2-C_{12}^2}{2C_{11}}.$$

With the same $R_o$ and $r_0$ for both lines, the logarithms cancel:

$$\frac{E_B}{E_T}=\cot\theta\,\frac{K_s}{K_T}.$$

Rough constants for 4H-SiC are $C_{11}=500$, $C_{12}=110$, $C_{44}=160$ and $C_{66}=195$ GPa. They give $K_s=\sqrt{160\times195}=176.6$ GPa and $K_T=(500^2-110^2)/1000=237.9$ GPa. The energy ratio is $14.30\times0.7425=10.6$. The TED is shorter, but each nanometre of it costs more.

For absolute energies take $b=r_0=0.308$ nm and $R_o=h$, so that the logarithm is 10.39. After conversion of units, $W_B=86.5$ eV/nm and $W_T=116.4$ eV/nm. Over the full lengths the energies are $1.24\times10^7$ eV and $1.17\times10^6$ eV. These compare the two end states. They contain neither the barrier to conversion nor its rate.

## Three corrections to the energy

**Splitting.** The BPD can lower its energy by splitting into two partials joined by a stacking fault. Each partial has a Burgers component $b/2$ along the line, and they have opposite components $\pm b/(2\sqrt3)$ across it. The work done by the stress of one partial on the cut of the other, from separation $w$ outward, gives an interaction $A\ln(R_o/w)$ with

$$A=\frac{b^2}{2\pi}\left(\frac{K_s}{4}-\frac{K_e}{12}\right).$$

Here $K_e$ belongs to an edge line in the basal plane. I obtained it numerically from the standard anisotropic line-energy integral, an angular average over the full elastic tensor, which is not derived here. With the further rough constants $C_{13}=55$ and $C_{33}=550$ GPa, it is 225.8 GPa.

At $w=r_0$ the elastic energy is that of the unsplit line. A fault energy $\gamma$ per area then gives the change

$$\Delta W=-A\ln\frac w{r_0}+\gamma w,\qquad
\frac{d\Delta W}{dw}=-\frac Aw+\gamma=0.$$

The minimum is at $w=A/\gamma$, where $\Delta W=-A[\ln(w/r_0)-1]$. With $A=2.39$ eV/nm and a rough $\gamma=15$ mJ/m², the separation is about 26 nm and the gain is 8.2 eV/nm, or 9% of $W_B$. The energy ratio falls from 10.6 to 9.6.

**Outer reach.** Equal cutoffs are a choice. The BPD lies within $h$ of the free surface. For a TED segment of length $h$ that joins a BPD below, the segment's own contribution to the field fades as $1/r^2$ beyond about $h$, so its reach is also of order $h$. The BPD below has a field of longer range, but it is present in both end states. As a pessimistic case, let the TED field extend undiminished to its neighbours. For $10^4$ dislocations per cm² the mean spacing is 100 µm, ten times $h$. The TED logarithm rises by $\ln10$, and the ratio without splitting becomes 8.7. With splitting as well it is 7.9. These values depend on the density: for $10^3$ per cm² the spacing is 316 µm and they become 8.0 and 7.2.

**Character and core.** If $\mathbf b$ lies at 60 degrees to the BPD, the screw and edge energies add with weights $1/4$ and $3/4$, so $K=213.5$ GPa. The unsplit ratio with equal cutoffs is then 12.8. Splitting gains more for this line, about 13% of its energy, and brings the ratio to 11.2. The core energies are not computed here; they enter through $r_0$, which may differ between the two lines. Changing $r_0$ by a factor $e$ for one line alters that line's energy by about 10%.

## The estimate beside the derivation and the real layer

| Quantity | Result |
|---|---|
| Length ratio, envelope | about 14 |
| Length ratio, derived | 14.3 |
| Energy ratio, screw, equal cutoffs | 10.6 |
| Energy ratio, screw, with splitting and a TED reach of 100 µm | 7.9 |

The envelope argument is sound for length. Used for the energy of a BPD on its shortest path, it would overstate the reduction: the cases treated here give factors from 7.2 to 12.8.

The 4 degree off-cut and the 10 µm thickness are example inputs, and the length formulas hold for other values as well. Real lines need not be straight or ideally directed. A BPD at 30 degrees azimuth raises the length ratio to 16.5, while a TED leaning a further 15 degrees away from the normal lowers it to 13.6. Conversion above the interface matters more: at 1 µm in this layer the factor is 6.1. For this thickness and off-cut, a design that counts on a factor near 14 in the drift layer therefore needs conversion below its lower boundary or within some tens of nanometres above it: the factor is 13 for conversion at 75 nm and 12 at 0.14 µm. Line length is not the only criterion. In a bipolar device, stacking faults can expand from a basal segment that injected carriers reach, even a short one.
